# Pressure and the monoclinic–tetragonal transition of zirconia

## The problem

Pure zirconia, ZrO$_2$, is monoclinic at room temperature and becomes tetragonal on heating. Take the equilibrium transition temperature at zero pressure to be $T_0=1440$ K. In the transition one mole of ZrO$_2$ absorbs 6.0 kJ of heat and contracts by 0.8 cm³.

(a) At what rate does the transition temperature begin to change when hydrostatic pressure is applied?

(b) What do the data say about the phonon frequencies of the two phases?

(c) How far can the initial rate be trusted as the pressure grows?

The subscripts m and t denote the monoclinic and tetragonal phases. For any molar quantity $X$, the symbol $\Delta X=X_t-X_m$ is the change on heating through the transition. Thus $\Delta H=+6.0$ kJ/mol and $\Delta V=-0.8$ cm³/mol. Both phases have the same fixed composition.

## Hints

1. At fixed temperature and pressure, the stable phase is the one with the lower molar Gibbs energy $G$. What must hold where the two phases coexist?

2. Take a small step $(dT,dp)$ that stays on the coexistence line. What does the condition of hint 1 say about $dG_m$ and $dG_t$?

3. The entropy change is not given, but the heat absorbed is. On the coexistence line $\Delta G=0$, and $G=H-TS$.

4. For the units, use 1 cm³ · 1 GPa = $10^{-6}$ m³ · $10^{9}$ Pa = 1000 J.

5. For (b), a classical oscillator of angular frequency $\omega$ has the free energy $k_BT\ln(\hbar\omega/k_BT)$. There are three atoms in the formula unit, hence nine modes.

6. For (c), differentiate the slope once more along the line, remembering that $\Delta V$ and $\Delta S$ depend on both $T$ and $p$.

## Solution

### (a) The initial slope

For one mole of either phase under hydrostatic pressure, the energy changes in a reversible step by

$$dU=T\,dS-p\,dV .$$

The Gibbs energy is $G=U+pV-TS$. Its differential is

$$dG=dU+p\,dV+V\,dp-T\,dS-S\,dT .$$

Inserting $dU$ cancels the terms in $dS$ and $dV$, and leaves

$$dG=-S\,dT+V\,dp .$$

The phases coexist where $G_m(T,p)=G_t(T,p)$. If a step along the coexistence line starts and ends with equal Gibbs energies, the two changes are equal:

$$-S_m\,dT+V_m\,dp=-S_t\,dT+V_t\,dp .$$

Collecting the terms in $dT$ on the left and those in $dp$ on the right gives

$$(S_t-S_m)\,dT=(V_t-V_m)\,dp,\qquad\text{so}\qquad \frac{dT}{dp}=\frac{\Delta V}{\Delta S}.$$

The enthalpy is $H=U+pV$, so $G=H-TS$. On the line, $\Delta G=\Delta H-T\Delta S=0$, which gives $\Delta S=\Delta H/T$. Therefore

$$\frac{dT}{dp}=\frac{T\,\Delta V}{\Delta H}.$$

This is the Clausius–Clapeyron equation. It holds at each point of the line, provided that $T$, $\Delta V$ and $\Delta H$ are the values at that point. The data of the problem belong to $p=0$, so they give the slope there. With $\Delta V=-0.8$ cm³/mol $=-800$ J/(mol GPa),

$$\left.\frac{dT}{dp}\right|_{0}=\frac{1440\ \text{K}\times(-800\ \text{J mol}^{-1}\,\text{GPa}^{-1})}{6000\ \text{J mol}^{-1}}=-192\ \text{K/GPa}.$$

The transition temperature initially falls by about 190 K per gigapascal.

The sign has a direct meaning. Heating favours the phase of higher entropy and pressure favours the phase of smaller volume. Here both are the tetragonal phase, so pressure does part of the work that heating would otherwise have to do. If the tetragonal phase were the larger one, $\Delta V$ would be positive and pressure would raise the transition temperature.

The derivation needs a first-order transition, with a non-zero $\Delta S$. If $\Delta S$ and $\Delta V$ both vanished, as at a continuous transition, the quotient would be $0/0$ and would say nothing.

The precision of the result is set by the data. If the enthalpy is known only to lie between 5.5 and 6.5 kJ/mol, and the contraction between 0.75 and 0.85 cm³/mol, the slope lies between $-166$ and $-223$ K/GPa at fixed $T_0$. The third digit of 192 therefore reflects the arithmetic and not our knowledge of zirconia.

### (b) What the entropy says about the phonons

The entropy change at zero pressure is

$$\Delta S=\frac{6000\ \text{J/mol}}{1440\ \text{K}}=4.17\ \text{J/(mol K)}=0.501\,R .$$

Suppose that it is entirely vibrational and that the vibrations are harmonic and classical. One mode has the free energy

$$f=k_BT\ln\frac{\hbar\omega}{k_BT}.$$

Differentiating at fixed frequency gives its entropy,

$$s=-\frac{\partial f}{\partial T}=k_B\left(1-\ln\frac{\hbar\omega}{k_BT}\right).$$

At a common temperature the constant and the temperature cancel in the difference between the phases. Summing over nine modes per formula unit, and multiplying by Avogadro's number, gives

$$\Delta S=R\sum_{j=1}^{9}\ln\frac{\omega_{m,j}}{\omega_{t,j}} .$$

In a crystal the sum stands for nine times the amount by which the mean of $\ln\omega$ in the monoclinic phase exceeds that in the tetragonal phase, each mean being taken over all phonon branches and wavevectors. The frequencies are those at the equilibrium volume of each phase.

The data fix this sum and nothing more. Some modes may even be stiffer in the tetragonal phase, if others are softer by more. Two simple ways of sharing out the sum serve as examples:

- If all nine logarithms are equal, each is $0.501/9=0.0557$. Then $\omega_t/\omega_m=e^{-0.0557}=0.946$, and every tetragonal frequency is 5.4% below its monoclinic partner.
- If one mode carries the whole sum, then $\omega_t/\omega_m=e^{-0.501}=0.61$, and that mode is 39% lower while the others are unchanged.

The tetragonal phase is thus the softer one in the mean logarithmic sense, within the harmonic picture. The latent heat alone cannot show whether a particular soft phonon is responsible.

The classical approximation can be judged from the next term. With $x=\hbar\omega/k_BT$, the quantum free energy is $k_BT\ln[2\sinh(x/2)]$, which for small $x$ becomes $k_BT(\ln x+x^2/24)$. Since $x\propto1/T$, the entropy is

$$s=k_B\left(1-\ln x+\frac{x^2}{24}\right),\qquad \frac{\partial s}{\partial\ln x}=-k_B\left(1-\frac{x^2}{12}\right).$$

For a typical mode with $\hbar\omega/k_B=500$ K, $x=0.35$ at the transition. The correction $x^2/12$ is then about 1% of the entropy difference. For modes near 1000 K it reaches 4 to 5%, still below the uncertainty of $\Delta H$.

### (c) Why the slope is only initial

Write $T'$ for the slope $\Delta V/\Delta S$ at a point of the line. Differentiating this quotient along the line gives

$$T''=\frac{1}{\Delta S}\frac{d\Delta V}{dp}-\frac{\Delta V}{\Delta S^2}\frac{d\Delta S}{dp}
=\frac{1}{\Delta S}\left[\frac{d\Delta V}{dp}-T'\frac{d\Delta S}{dp}\right].$$

A step $dp$ along the line comes with a temperature step $T'dp$, so each total derivative has two parts:

$$\frac{d\Delta V}{dp}=\frac{\partial\Delta V}{\partial p}+T'\frac{\partial\Delta V}{\partial T},\qquad
\frac{d\Delta S}{dp}=\frac{\partial\Delta S}{\partial p}+T'\frac{\partial\Delta S}{\partial T}.$$

The two entropy derivatives can be replaced by measurable quantities. From $dG=-S\,dT+V\,dp$, equality of the mixed second derivatives of $G$ gives $\partial S/\partial p=-\partial V/\partial T$. The heat capacity at constant pressure is $C_p=T\,\partial S/\partial T$. Hence

$$\frac{d\Delta S}{dp}=-\frac{\partial\Delta V}{\partial T}+T'\frac{\Delta C_p}{T},$$

and the curvature is

$$T''=\frac{1}{\Delta S}\left[\frac{\partial\Delta V}{\partial p}+2T'\frac{\partial\Delta V}{\partial T}-\frac{\Delta C_p}{T}\,T'^2\right].$$

The line is straight only if the bracket vanishes. The three terms contain the differences between the phases in the pressure derivative of the molar volume, in its temperature derivative and in the heat capacity. None of these was given in the problem.

To size them, let each phase be a model crystal with the Helmholtz energy

$$F(T,V)=E+\frac{B(V-V_0)^2}{2V_0}+9R\left[\frac{\theta}{2}+T\ln\!\left(1-e^{-\theta/T}\right)\right],\quad \theta=\theta_0\left(\frac{V}{V_0}\right)^{-\gamma}.$$

The first two terms are a static energy and an elastic energy. The last describes nine quantum oscillators of temperature $\theta$, whose frequency falls as the crystal expands. At given $p$ the volume minimizes $F+pV$, and the minimum is $G$.

The parameters are rough, zirconia-like values: $B=180$ and 190 GPa, and $\gamma=1.2$ and 1.7, for m and t respectively, with $\theta_0=500$ K, $V_0=21.0$ cm³/mol and $E=0$ for m. The remaining tetragonal parameters $E$, $V_0$ and $\theta_0$ are adjusted to reproduce $T_0$, $\Delta H$ and $\Delta V$ at zero pressure. The slope is not among the fitted quantities. Solving $G_m=G_t$ at small pressures on either side of zero gives $-192.0$ K/GPa, in agreement with part (a).

At $T_0$ and zero pressure the model gives

- $\partial\Delta V/\partial p=0.0124$ cm³/(mol GPa), which is 12.4 J/(mol GPa²);
- $\partial\Delta V/\partial T=1.44\times10^{-4}$ cm³/(mol K), which is 0.144 J/(mol K GPa);
- $\Delta C_p=2.61$ J/(mol K).

The bracket, in J/(mol GPa²), is therefore

$$12.4+2(-192)(0.144)-\frac{2.61}{1440}(192)^2=12.4-55.3-66.8=-109.7 .$$

Division by 4.167 J/(mol K) gives $T''=-26.3$ K/GPa². The curvature found directly from the equal-$G$ line is the same to the digits shown.

At 1 GPa the straight line gives $1440-192=1248$ K. The quadratic term lowers this by $\tfrac12\times26.3\approx13$ K, to 1235 K. The full model line passes through 1233 K, so the straight line misses by 15 K, or 7% of the model's shift of 207 K.

The slope has changed more than the temperature suggests. At 1 GPa the model has $\Delta V=-0.818$ cm³/mol and $\Delta H=4.49$ kJ/mol, so

$$\frac{dT}{dp}=\frac{1233\times(-818)}{4490}\approx-225\ \text{K/GPa}.$$

The equal-$G$ line has this slope too. Most of the steepening comes from the entropy difference, which has dropped from 4.17 to $4490/1233=3.64$ J/(mol K), a fall of 13%. The contraction has grown by only 2%. Using the zero-pressure enthalpy at this point would therefore give the wrong local slope.

Extrapolation to room temperature fails more visibly. The straight line reaches 300 K at $1140/192=5.9$ GPa, whereas the two-phase model reaches it at 3.7 GPa. Neither number is a prediction for zirconia, because an orthorhombic phase, absent from both estimates, intervenes at a few gigapascals. The curvature also depends on the rough parameters, and even its sign is not settled by them. With the two volume terms of the bracket kept, a $\Delta C_p$ below about $-1.7$ J/(mol K) would make it positive. In the model $\Delta C_p$ and $\partial\Delta V/\partial T$ change together: refitting with $\gamma=1.2$ for the tetragonal phase gives $\Delta C_p\approx0$ and $T''\approx+4$ K/GPa². The line would then flatten with pressure at first instead of steepening.

### Beside the real material

The transition data are rough values for pure bulk zirconia, and the ranges used in part (a) are illustrative: a contraction of 0.6 cm³/mol, about 3% of the volume, as high-temperature lattice parameters suggest, would give $-144$ K/GPa. The temperature 1440 K has been treated as an equilibrium temperature. The real transformation is martensitic: it proceeds by a cooperative shear, and starts at different temperatures on heating and on cooling. A rough hysteresis width of 200 K corresponds to $200/192\approx1.0$ GPa, so a single heating run at a few tenths of a gigapascal does not locate the equilibrium line well. In a gate stack, where the tetragonal phase is of interest for its higher permittivity, the film is a few nanometres thick and is held by a substrate. Two assumptions then break: the stress is not hydrostatic, and the surface energy of the grains is not negligible. The variations below estimate the shift caused by a biaxial stress, to which the transformation shear can contribute up to about 400 K in an untwinned grain at 1 GPa, and the surface-energy difference that would cancel the bulk driving force in a 5 nm grain.

## Variation 1: a film under biaxial compression

**Question.** A film carries an in-plane compressive stress of magnitude $s=1.0$ GPa and no stress along its normal $\mathbf n$. How does the equilibrium transition temperature shift, if the stress is held fixed during the transformation?

**Solution.** Let $\varepsilon_{ij}$ be the strain that takes m into t, and count tensile stress as positive. To first order in the strain, the stress does the work $V\sum_{ij}\sigma_{ij}\varepsilon_{ij}$ per mole, which lowers the Gibbs energy difference:

$$\Delta G=\Delta H-T\Delta S-V\sum_{ij}\sigma_{ij}\varepsilon_{ij}.$$

For hydrostatic pressure $\sigma_{ij}=-p\,\delta_{ij}$, and the last term becomes $+pV\,\mathrm{tr}\,\varepsilon=p\,\Delta V$, as it should. For the film, $\sigma_{ij}=-s(\delta_{ij}-n_in_j)$. Setting $\Delta G=0$ with $\Delta H$ and $\Delta S$ held constant gives

$$T-T_0=\frac{sV}{\Delta S}\left(\mathrm{tr}\,\varepsilon-\mathbf n\cdot\varepsilon\,\mathbf n\right).$$

Suppose that twinning cancels the shear and leaves an isotropic contraction, or that the grains are randomly oriented and the monoclinic variant in each is fixed without regard to the stress. Then the mean of $\mathbf n\cdot\varepsilon\,\mathbf n$ is $\tfrac13\mathrm{tr}\,\varepsilon$. The mean of the bracket is then $\tfrac23\mathrm{tr}\,\varepsilon$, and the mean shift is

$$T-T_0=\tfrac23\,s\,\frac{\Delta V}{\Delta S}=\tfrac23(1.0)(-192)=-128\ \text{K}.$$

In zirconia the normal strains of the transformation differ between the axes, so twinning does not leave an isotropic contraction. The value $-128$ K is therefore an average over random orientations, and a twinned but textured film can lie far from it. Terms of second order in the shear, of size $\tfrac14\tan^2 9^\circ\approx0.006$ against $|\Delta V|/V\approx0.037$, can move the mean for untwinned grains by some 20 K.

A single untwinned grain also feels the transformation shear. For a shear angle of roughly 9°, the off-diagonal strain is $\varepsilon_{xz}=\tfrac12\tan9^\circ=0.079$, with zero trace. With $\mathbf n=(\cos\varphi,0,\sin\varphi)$,

$$\mathbf n\cdot\varepsilon\,\mathbf n=2\varepsilon_{xz}\sin\varphi\cos\varphi=\varepsilon_{xz}\sin2\varphi ,$$

which ranges from $-0.079$ to $+0.079$. With $V=21.7$ cm³/mol, the monoclinic volume of the model crystal at $T_0$, the shear part of the shift can reach

$$\pm\frac{1.0\times0.079\times21.7\times1000}{4.167}\ \text{K}\approx\pm410\ \text{K}.$$

This is about three times the volume part, and for a given monoclinic variant its sign depends on orientation. A grain that is free to choose between variants of opposite shear takes the one with the lower Gibbs energy. The shear part then raises the equilibrium transition temperature or leaves it unchanged, so it no longer averages to zero over random orientations, and the mean shift of $-128$ K does not apply to such grains. So large a shift lies outside the range where constant $\Delta S$ is accurate, and it should be read as a size. It does show that the hydrostatic slope cannot be applied to an untwinned film grain. A rigid substrate would also let the stress change as the film transforms, which this fixed-stress estimate leaves out.

## Variation 2: small grains at the annealing temperature

**Question.** A zirconia film with grains of diameter $d=5$ nm is annealed at 700 K, chosen as an example of a moderate anneal, without applied stress. By how much must the surface energy of the tetragonal phase lie below that of the monoclinic phase for the tetragonal grain to be the stable one?

**Solution.** With $\Delta H$ and $\Delta S$ held constant, and $\Delta H=T_0\Delta S$, the bulk favours the monoclinic phase by

$$\Delta G=\Delta H-T\Delta S=\Delta S\,(T_0-T)=4.167\times740\ \text{J/mol}=3.08\ \text{kJ/mol}.$$

A sphere has the surface-to-volume ratio $\pi d^2/(\pi d^3/6)=6/d$. One mole of grains therefore has the surface energy $6\gamma_sV/d$, where $\gamma_s$ is the energy per unit area. Neglecting the small volume difference between the phases, the surface cancels the bulk term when

$$\gamma_{s,m}-\gamma_{s,t}=\frac{d\,\Delta G}{6V}=\frac{5\times10^{-9}\times3083}{6\times21.7\times10^{-6}}\ \text{J/m}^2=0.12\ \text{J/m}^2 .$$

A larger difference makes the tetragonal grain stable, and a smaller one leaves it metastable at best. The neglected contraction also shrinks the surface, by a fraction $\tfrac23|\Delta V|/V\approx2.5\%$. For a surface energy near 1 J/m² this lowers the required difference by about 0.02 J/m². The required difference grows with $d$, so at a fixed surface-energy difference it is the small grains that can be tetragonal.

The model crystal of part (c), whose $\Delta S$ varies with temperature, gives a bulk term of 2.57 kJ/mol at 700 K. This reduces the requirement to about 0.10 J/m². Constant $\Delta S$ thus overestimates it by some 20% relative to that model. The sign of this correction follows the sign of $\Delta C_p$ and is not settled by the rough parameters: refitting with $\gamma=1.0$ for the tetragonal phase gives a bulk term of 3.21 kJ/mol, slightly above the constant-$\Delta S$ value. In a film the relevant areas include grain boundaries and the interfaces with the neighbouring layers, so $\gamma_s$ stands for an average over all of them. The numerical output below lists the main values.

## Computed results

```
Transition temperature at zero pressure: 1440 K
Enthalpy change: 6.0 kJ/mol
Volume change: -0.8 cm3/mol
Entropy change: 4.167 J/(mol K)
Entropy change divided by R: 0.501
Initial slope, formula: -192.0 K/GPa
Initial slope, model boundary: -192.0 K/GPa
Slope range from input rounding: -223 to -166 K/GPa
Mean tetragonal frequency drop: 5.4 %
Frequency drop if in one mode: 39 %
Model crystal (rough parameters):
  bulk moduli m, t: 180, 190 GPa
  Grueneisen parameters m, t: 1.2, 1.7
  Einstein temperature parameter m: 500 K
  volumes at T0 m, t: 21.70, 20.90 cm3/mol
  d(dV)/dp: 0.0124 cm3/(mol GPa)
  d(dV)/dT: 1.44e-04 cm3/(mol K)
  heat capacity difference: 2.61 J/(mol K)
  curvature, formula: -26.3 K/GPa^2
  curvature, boundary: -26.3 K/GPa^2
Transition at 1 GPa, straight line: 1248 K
Transition at 1 GPa, model: 1233 K
Model at 1 GPa, dV: -0.818 cm3/mol
Model at 1 GPa, dH: 4.49 kJ/mol
Model at 1 GPa, slope by formula: -224.7 K/GPa
Model at 1 GPa, slope of boundary: -224.7 K/GPa
Pressure to reach 300 K, straight line: 5.9 GPa
Pressure to reach 300 K, two-phase model: 3.7 GPa
Rough hysteresis width: 200 K
Pressure equivalent of hysteresis: 1.04 GPa
Film biaxial compression: 1.0 GPa
Film shift, volume part: -128 K
Rough transformation shear angle: 9 degrees
Largest in-plane strain sum from shear: 0.079
Film shift, shear part, up to +/-: 412 K
Anneal temperature: 700 K
Grain diameter: 5 nm
Drive towards m at anneal, constant dS: 3.08 kJ/mol
Drive towards m at anneal, model: 2.57 kJ/mol
Surface energy difference to cancel it (constant dS): 0.12 J/m2
```
